# Two-Pulse Photon Echo: Timing and Decay in an Inhomogeneous Ensemble: a program that tests the result

```python
"""Two-pulse photon echo of an inhomogeneous two-level ensemble.

Result under test: pulses at t = 0 and t = tau give, along 2*k2 - k1,
  p(t) = -(i/2) sin(A1) sin(A2/2)^2 exp(-t/T2) G(t - 2 tau),
so the intensity at t = 2 tau falls as exp(-4 tau/T2).
A1, A2: pulse areas; T1: population lifetime; T2: coherence time;
G(s) = exp(-sigma^2 s^2/2) for Gaussian detunings of deviation sigma.
p is the coherence rho_eg in the frame of the laser.
The reference side propagates the density matrix from the Hamiltonian and
jump operators, sums over detunings, and selects the echo by phase cycling.
Internal quantities are in SI units, except time offsets from 2 tau in ps.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.special import erfc


def exponential(matrices):
    """Matrix exponential of a stack, by scaling, Taylor series, squaring."""
    norm = np.abs(matrices).sum(axis=-1).max()
    halvings = max(0, int(np.ceil(np.log2(max(norm, 1e-300) / 0.25))))
    small = matrices / 2.0**halvings
    result = np.eye(4) + 0 * small
    term = result.copy()
    for order in range(1, 13):
        term = term @ small / order
        result = result + term
    for _ in range(halvings):
        result = result @ result
    return result


def generator(detuning, rabi, t1, t2):
    """Liouvillian; the vector order is (gg, ge, eg, ee)."""
    count = len(detuning)
    ham = np.zeros((count, 2, 2), complex)
    ham[:, 1, 1] = detuning
    ham[:, 0, 1] = ham[:, 1, 0] = -rabi / 2
    one = np.eye(2)
    left = np.einsum('nij,kl->nikjl', ham, one).reshape(count, 4, 4)
    right = np.einsum('ij,nlk->nikjl', one, ham).reshape(count, 4, 4)
    total = -1j * (left - right)
    decay = np.array([[0, 1], [0, 0]]) * np.sqrt(1 / t1)
    dephase = np.diag([-1, 1]) * np.sqrt((1 / t2 - 0.5 / t1) / 2)
    for jump in (decay, dephase):
        square = jump.T @ jump
        total = total + np.kron(jump, jump) - 0.5 * (
            np.kron(square, one) + np.kron(one, square.T))
    return total


HALF_WINDOW = 4.5  # half length of a Gaussian pulse window, in deviations


def pulse_slices(area, width, steps):
    """Rabi frequencies and slice duration; width 0 is a near-delta pulse."""
    if width == 0:
        return np.array([area / 1e-17]), 1e-17
    dt = 2 * HALF_WINDOW * width / steps
    time = (np.arange(steps) + 0.5) * dt - HALF_WINDOW * width
    shape = np.exp(-time**2 / (2 * width**2))
    return area * shape / (shape.sum() * dt), dt


def pulse_map(detuning, area, width, t1, t2, steps=40):
    rabi, dt = pulse_slices(area, width, steps)
    result = np.eye(4)
    for value in rabi:
        result = exponential(generator(detuning, value, t1, t2) * dt) @ result
    return result


def two_pulses(detuning, areas, width, tau, t1, t2, steps=40):
    """States at the end of pulse 2: complete, and the echo component."""
    first = pulse_map(detuning, areas[0], width, t1, t2, steps)
    second = pulse_map(detuning, areas[1], width, t1, t2, steps)
    gap = tau - 2 * HALF_WINDOW * width
    wait = exponential(generator(detuning, 0.0, t1, t2) * gap)
    before = (wait @ first)[:, :, 0]
    states = []
    for phase in np.arange(4) * np.pi / 2:
        turn = np.exp(1j * phase * np.array([0, -1, 1, 0]))
        rotated = turn[:, None] * second * turn.conj()
        states.append(np.einsum('nij,nj->ni', rotated, before))
    echo = sum(s * np.exp(-1j * np.pi * k) for k, s in enumerate(states)) / 4
    return states[0], echo


def trace(detuning, weight, state, wait, dt, count, t1, t2):
    """Ensemble coherence at count times, starting after the given wait."""
    free = generator(detuning, 0.0, t1, t2)
    vector = exponential(free * wait) @ state[:, :, None]
    step = exponential(free * dt)
    values = []
    for _ in range(count):
        values.append(weight @ vector[:, 2, 0])
        vector = step @ vector
    return np.array(values)


def ensemble(sigma):
    detuning = np.linspace(-6 * sigma, 6 * sigma, 801)
    weight = np.exp(-detuning**2 / (2 * sigma**2))
    return detuning, weight / weight.sum()


# Inputs: rough values for silicon-vacancy centres, and round choices
wavelength, splitting, T1, index = 737e-9, 50e9, 1.7e-9, 2.4
T2, line_fwhm, temperature = 1.0e-9, 10e9, 4.0
density, thickness, angle = 1e19, 10e-6, np.radians(2.0)
pulse_fwhm = 20e-12
sigma = 2 * np.pi * line_fwhm / np.sqrt(8 * np.log(2))
field_width = pulse_fwhm / (2 * np.sqrt(np.log(2)))
omega = 2 * np.pi * sc.c / wavelength
best = (np.pi / 2, np.pi)
det, wt = ensemble(sigma)
ps = 1e-12

# Complete polarization, general areas, moderate broadening
a1, a2, s_test, tau_test, t_test = 0.7, 1.9, 3e9, 0.3e-9, 0.55e-9
d_test, w_test = ensemble(s_test)
full, _ = two_pulses(d_test, (a1, a2), 0, tau_test, T1, T2)
simulated = trace(d_test, w_test, full, t_test - tau_test, ps, 1, T1, T2)[0]


def gauss(s):
    return np.exp(-(s_test * s)**2 / 2)


w_before = -1 + (1 - np.cos(a1)) * np.exp(-tau_test / T1)
derived = (-0.5j * np.sin(a1) * np.sin(a2 / 2)**2 * np.exp(-t_test / T2)
           * gauss(t_test - 2 * tau_test)
           + 0.5j * np.sin(a1) * np.cos(a2 / 2)**2 * np.exp(-t_test / T2)
           * gauss(t_test)
           - 0.5j * np.sin(a2) * w_before * np.exp(-(t_test - tau_test) / T2)
           * gauss(t_test - tau_test))
assert abs(simulated - derived) < 1e-6

# Echo intensity at 2 tau, and position and height of its maximum
delays = np.array([250, 500, 1000]) * ps
echo_p, peak_shift, peak_gain = [], [], []
for tau in delays:
    full, echo = two_pulses(det, best, 0, tau, T1, T2)
    p_echo = trace(det, wt, echo, tau - 20 * ps, 0.5 * ps, 81, T1, T2)
    p_full = trace(det, wt, full, tau, ps, 1, T1, T2)[0]
    assert abs(p_full - p_echo[40]) < 1e-7
    offset = np.arange(81) * 0.5 - 20
    fit = np.polyfit(offset, np.log(np.abs(p_echo)**2), 2)
    vertex = -fit[1] / (2 * fit[0])
    peak_shift.append(vertex * ps)
    peak_gain.append(np.exp(np.polyval(fit, vertex)) / abs(p_echo[40])**2)
    echo_p.append(p_echo[40])
echo_p = np.array(echo_p)
relative = 4 * np.abs(echo_p)**2
assert np.allclose(relative, np.exp(-4 * delays / T2), rtol=1e-5)
assert np.allclose(peak_shift, -1 / (sigma**2 * T2), atol=1e-15)
assert np.allclose(peak_gain, np.exp(1 / (sigma * T2)**2), rtol=1e-5)
slope = -np.polyfit(delays, np.log(relative), 1)[0]

# Time-integrated signal from weak broadening to strong broadening
integrated_rates = []
for product in (0.1, 1.0, sigma * T2):
    s_now = product / T2
    d_now, w_now = ensemble(s_now)
    signals = []
    for tau in (0.5 * T2, 0.6 * T2):
        _, echo = two_pulses(d_now, best, 0, tau, T1, T2)
        dt = 5 * ps
        p_now = trace(d_now, w_now, echo, 0.0, dt, 1601, T1, T2)
        signal = simpson(np.abs(p_now)**2, dx=dt)
        a = 1 / product
        closed = (np.sqrt(np.pi) / (8 * s_now) * np.exp(-4 * tau / T2 + a**2)
                  * erfc(a - s_now * tau))
        assert abs(signal / closed - 1) < 1e-4
        signals.append(signal)
    integrated_rates.append(np.log(signals[0] / signals[1]) / 0.1)
assert abs(integrated_rates[0] - 2) < 0.05
assert abs(integrated_rates[2] - 4) < 1e-3


# Finite pulses: same rate, other height and peak time
def finite_echo(tau, steps):
    _, echo = two_pulses(det, best, field_width, tau, T1, T2, steps)
    wait = tau - 60 * ps - HALF_WINDOW * field_width
    power = np.abs(trace(det, wt, echo, wait, ps, 121, T1, T2))**2
    top = int(power.argmax())
    assert 0 < top < 120
    return power[top], top - 60


finite = [finite_echo(tau, 40) for tau in delays]
finite_power = np.array([item[0] for item in finite])
finite_slope = -np.polyfit(delays, np.log(finite_power), 1)[0]
assert abs(finite_slope * T2 - 4) < 1e-5
finite_ratio = finite_power[1] / abs(echo_p[1])**2
step_change = finite_echo(delays[1], 80)[0] / finite_power[1] - 1
assert abs(step_change) < 5e-3

# Dipole: field along [001] against the four <111> axes
dipole = np.sqrt(3 * np.pi * sc.epsilon_0 * sc.hbar * sc.c**3
                 / (index * omega**3 * T1))
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
projections = np.abs(axes @ np.array([0, 0, 1])) / np.sqrt(3)
assert np.ptp(projections) < 1e-12
d_eff = dipole * projections[0]
lower_share = 1 / (1 + np.exp(-sc.h * splitting / (sc.k * temperature)))
active = density * lower_share


def layer_field(p):
    polarization = 2 * active * d_eff * p
    return (1j * omega * thickness * polarization
            / (2 * sc.epsilon_0 * index * sc.c))


# Layer field: energy lost by interference equals energy stored in centres
zero = np.array([0.0])
rabi, dt = pulse_slices(1.0, field_width, 200)
state, lost = np.array([1, 0, 0, 0], complex), 0.0
for value in rabi:
    half = exponential(generator(zero, value, 1.0, 1.0) * dt / 2)[0]
    state = half @ state
    drive = sc.hbar * value / d_eff
    lost -= (index * sc.epsilon_0 * sc.c * dt
             * np.real(drive * layer_field(state[2])))
    state = half @ state
stored = active * thickness * sc.hbar * omega * state[3].real
assert abs(lost / stored - 1) < 1e-3

# Absorption at line centre, against a weak pulse of narrow spectrum
optical_depth = (np.pi * omega * active * d_eff**2 * thickness
                 / (sc.epsilon_0 * sc.hbar * sc.c * index)
                 / (sigma * np.sqrt(2 * np.pi)))
weak_map = pulse_map(det, 0.05, 200 * ps, 1.0, 1.0, 100)
weak_rabi, weak_dt = pulse_slices(0.05, 200 * ps, 100)
fluence = (0.5 * index * sc.epsilon_0 * sc.c * weak_dt
           * np.sum((sc.hbar * weak_rabi / d_eff)**2))
absorbed = (active * thickness * sc.hbar * omega
            * (wt @ weak_map[:, 3, 0].real) / fluence)
# the finite spectrum of the probe lowers the value by about one percent
assert abs(absorbed / optical_depth - 1) < 0.015

echo_field = abs(layer_field(echo_p[1]))
echo_intensity = 0.5 * index * sc.epsilon_0 * sc.c * echo_field**2


# Frequency noise with memory: amplitude exponent in units (delta*tau_c)^2
def memory_exponent(x):
    return 2 * x - 3 + 4 * np.exp(-x) - np.exp(-2 * x)


def memory_integral(x):
    count = 2000
    h = 2 * x / count
    time = (np.arange(count) + 0.5) * h
    sign = np.where(time < x, 1.0, -1.0)
    kernel = np.exp(-np.abs(time[:, None] - time[None, :]))
    return 0.5 * h**2 * (sign @ kernel @ sign)


for x in (0.3, 2.0):
    assert abs(memory_integral(x) / memory_exponent(x) - 1) < 1e-4
cubic_ratio = memory_integral(0.02) / memory_integral(0.01)
assert abs(cubic_ratio - 8) < 0.16
memory_time = sc.hbar / (sc.k * temperature)
pure_rate = 1 / T2 - 0.5 / T1
x = delays[1] / memory_time
memory_factor = np.exp(-2 * pure_rate * memory_time
                       * (memory_exponent(x) - 2 * x))

# Other neglected effects
neighbour = pulse_map(np.array([2 * np.pi * splitting]), np.pi,
                      field_width, 1.0, 1.0, 80)[0, 3, 0].real
peak_rabi = pulse_slices(np.pi, field_width, 81)[0].max()
peak_field = sc.hbar * peak_rabi / d_eff
local_rate = active * d_eff**2 / (3 * sc.epsilon_0 * index**2 * sc.hbar)
mismatch = (index * omega / sc.c * thickness
            * (np.sqrt(5 - 4 * np.cos(angle)) - 1))
matching = np.sinc(mismatch / (2 * np.pi))**2

print(f"wavelength (rough): {wavelength*1e9:.0f} nm")
print(f"ground splitting (rough): {splitting/1e9:.0f} GHz")
print(f"lifetime T1 (rough): {T1/ps:.0f} ps")
print(f"refractive index (rough): {index:.1f}")
print(f"coherence time T2 (chosen): {T2/ps:.0f} ps")
print(f"inhomogeneous FWHM (chosen): {line_fwhm/1e9:.0f} GHz")
print(f"temperature: {temperature:.0f} K")
print(f"centre density: {density*1e-6:.1e} cm^-3")
print(f"layer thickness: {thickness*1e6:.0f} um")
print(f"beam angle inside crystal: {np.degrees(angle):.1f} deg")
print(f"pulse intensity FWHM: {pulse_fwhm/ps:.0f} ps")
print(f"sigma: {sigma*ps:.5f} rad/ps")
print(f"sigma*T2: {sigma*T2:.2f}")
print(f"sigma*tau at 500 ps: {sigma*delays[1]:.2f}")
for tau, value in zip(delays, relative):
    print(f"tau {tau/ps:.0f} ps: echo at {2*tau/ps:.0f} ps, "
          f"I/I(tau=0) = {value:.5f}")
print(f"fitted intensity decay rate * T2: {slope*T2:.5f}")
print(f"intensity decay time T2/4: {1/slope/ps:.2f} ps")
print(f"peak minus 2 tau, short pulses: {peak_shift[1]/ps:.3f} ps")
print(f"peak intensity / value at 2 tau: {peak_gain[1]:.5f}")
print("integrated-signal rate*T2, tau from 500 to 600 ps:")
for product, rate in zip((0.1, 1.0, sigma * T2), integrated_rates):
    print(f"  sigma*T2 = {product:.2f}: {rate:.4f}")
print(f"dipole, upper estimate: {dipole:.3e} C m")
print(f"dipole along [001]: {d_eff:.3e} C m")
print(f"share in lower ground branch: {lower_share:.3f}")
print(f"thermal factor in echo intensity: {lower_share**2:.3f}")
print(f"echo field at tau = 500 ps: {echo_field:.1f} V/m")
print(f"echo intensity, tau = 500 ps: {echo_intensity*1e-4:.3e} W/cm2")
print(f"finite pulses: rate * T2: {finite_slope*T2:.5f}")
print(f"finite pulses: peak / short-pulse I(2 tau): {finite_ratio:.3f}")
print(f"finite pulses: peak minus 2 tau: {finite[1][1]:.0f} ps (1 ps grid)")
print(f"change of peak, 40 to 80 slices: {step_change:.1e}")
print(f"neighbour line excited by pi pulse, without relaxation: {neighbour:.1e}")
print(f"peak field of pi pulse: {peak_field*1e-8:.2e} MV/cm")
print(f"optical depth at line centre: {optical_depth:.4f}")
print(f"phase-matching factor: {matching:.4f}")
print(f"local-field shift * T2: {local_rate*T2:.1e}")
print(f"thermal memory time hbar/kT: {memory_time/ps:.2f} ps")
print(f"memory factor in intensity: {memory_factor:.4f}")
print(f"long memory: exponent ratio for doubled tau: {cubic_ratio:.3f}")
print("tests ok")
```

Printed output:

```
wavelength (rough): 737 nm
ground splitting (rough): 50 GHz
lifetime T1 (rough): 1700 ps
refractive index (rough): 2.4
coherence time T2 (chosen): 1000 ps
inhomogeneous FWHM (chosen): 10 GHz
temperature: 4 K
centre density: 1.0e+13 cm^-3
layer thickness: 10 um
beam angle inside crystal: 2.0 deg
pulse intensity FWHM: 20 ps
sigma: 0.02668 rad/ps
sigma*T2: 26.68
sigma*tau at 500 ps: 13.34
tau 250 ps: echo at 500 ps, I/I(tau=0) = 0.36788
tau 500 ps: echo at 1000 ps, I/I(tau=0) = 0.13534
tau 1000 ps: echo at 2000 ps, I/I(tau=0) = 0.01832
fitted intensity decay rate * T2: 4.00000
intensity decay time T2/4: 250.00 ps
peak minus 2 tau, short pulses: -1.405 ps
peak intensity / value at 2 tau: 1.00141
integrated-signal rate*T2, tau from 500 to 600 ps:
  sigma*T2 = 0.10: 2.0010
  sigma*T2 = 1.00: 2.2429
  sigma*T2 = 26.68: 4.0000
dipole, upper estimate: 5.900e-29 C m
dipole along [001]: 3.406e-29 C m
share in lower ground branch: 0.646
thermal factor in echo intensity: 0.417
echo field at tau = 500 ps: 162.3 V/m
echo intensity, tau = 500 ps: 8.390e-03 W/cm2
finite pulses: rate * T2: 4.00000
finite pulses: peak / short-pulse I(2 tau): 0.805
finite pulses: peak minus 2 tau: 2 ps (1 ps grid)
change of peak, 40 to 80 slices: 6.5e-04
neighbour line excited by pi pulse, without relaxation: 1.4e-05
peak field of pi pulse: 3.23e-03 MV/cm
optical depth at line centre: 0.0134
phase-matching factor: 0.9948
local-field shift * T2: 4.6e-04
thermal memory time hbar/kT: 1.91 ps
memory factor in intensity: 1.0081
long memory: exponent ratio for doubled tau: 7.940
tests ok
```
